## Streamer inception in carbon dioxide: solution key

**Data.** A positive sphere faces a plane across 100 mm of CO₂ at 5 bar. The surface fields at streamer inception below were made for this exercise and rounded as readings are. Their relative standard errors are independent, each 1 %.

| Sphere | Radius $R_i$ (mm) | Surface field $E_i$ (kV/mm) |
|---|---|---|
| 1 | 2 | 19.6 |
| 2 | 10 | 14.0 |

**Find** $E_c$ and $k$ in the model $\alpha-\eta=k(E-E_c)$, where $\alpha$ and $\eta$ are the ionisation and attachment coefficients.

**Premises.** On the axis $E(r)=E_iR_i^2/r^2$, with $r$ measured from the sphere's centre. Electrons drift at speed $\mu E$, and $D/\mu$ has the constant assumed value 3 V. One electron starts where $E=E_c$ and its avalanche runs to the sphere. The head's field is that of its electrons as a point charge, taken at the diffusion radius $r_d$, where $r_d^2=4\int D\,dt$. Inception occurs when this field equals $E_i$ at the sphere.

### 1. Criterion

Let $s_i=\sqrt{E_i/E_c}$. The avalanche starts at $r=s_iR_i$, so its electron number is $e^{K_i}$ with

$$K_i=\int_{R_i}^{s_iR_i}(\alpha-\eta)\,dr=kR_iE_c(s_i-1)^2 .$$

With $dt=dr/(\mu E)$ for the path length $dr$,

$$r_d^2=\frac{4D}{\mu}\int_{R_i}^{s_iR_i}\frac{dr}{E}=\frac{4D}{\mu}\,\frac{R_i(s_i^3-1)}{3E_i}.$$

Setting $e\,e^{K_i}/(4\pi\varepsilon_0r_d^2)=E_i$ cancels $E_i$:

$$K_i=\ln\!\left[\frac{16\pi\varepsilon_0}{e}\,\frac{D}{\mu}\,\frac{R_i(s_i^3-1)}{3}\right].$$

### 2. Inversion

Each sphere gives $k=K_i/[R_iE_c(s_i-1)^2]$. Equating the two expressions leaves one equation for $E_c$:

$$\frac{K_1}{R_1(s_1-1)^2}=\frac{K_2}{R_2(s_2-1)^2}.$$

Bisection between 5 and 13 kV/mm gives $E_c=$ 10.0 kV/mm. Then $K_1=$ 16.1, $K_2=$ 16.7 and $k=$ 5.07 kV⁻¹. The ionising zones are 0.796 and 1.81 mm long, so both fit in the gap.

### 3. Errors

Write $\epsilon_i=\delta E_i/E_i$, $y=\delta E_c/E_c$ and $z=\delta k/k$. Since $\delta s_i/s_i=(\epsilon_i-y)/2$, differentiating $\ln k$ gives

$$z=b_iy-(b_i+1)\epsilon_i,\qquad b_i=\frac{1}{s_i-1}-\frac{3s_i^3}{2K_i(s_i^3-1)}.$$

At fixed data, $b_i$ is the slope of $\ln k$ against $\ln E_c$ for sphere $i$. Throughout the bracket $b_2>b_1$, so the two curves cross once there and the root is unique.

Solving the pair of equations,

$$y=\frac{(b_1+1)\epsilon_1-(b_2+1)\epsilon_2}{b_1-b_2},\qquad z=\frac{b_2(b_1+1)\epsilon_1-b_1(b_2+1)\epsilon_2}{b_1-b_2}.$$

Numerically, $y=$ (−1.15) $\epsilon_1$ + (2.15) $\epsilon_2$ and $z=$ (−6.10) $\epsilon_1$ + (5.10) $\epsilon_2$. Adding independent errors in quadrature gives relative standard errors of 2.4 % for $E_c$ and 7.9 % for $k$.

A calibration error common to both fields, $\epsilon_1=\epsilon_2=\epsilon$, gives $y=\epsilon$ and $z=-\epsilon$.

### Answer

For the assumed $D/\mu$, with standard errors from the field data:

- $E_c=$ 10.0 ± 0.2 kV/mm
- $k=$ 5.1 ± 0.4 kV⁻¹